**Matthews-Blakeslee critical thickness for 60-degree misfit dislocations**

The program tests h = A[ln(h/b) + 1] with A = b(1 − ν cos²θ)/[8πf(1+ν) cos λ], where h is the layer thickness, b the Burgers length, f the mismatch and ν the Poisson ratio. The angles θ and λ are those between the Burgers vector and, respectively, the misfit line and its in-plane normal. It rebuilds the balance from the elastic tensor, the Peach-Koehler force and an angular integral for the line energy, and asserts that the root agrees with the closed Lambert-function solution. Further assertions cover the image force at a free surface, the doubled coefficient for two opposite lines, the largest mismatch with a root, and the sensitivities to mismatch and core constant. For f = 0.0125, ν = 0.28 and b = 0.384 nm the output gives A = 1.776 nm and a critical thickness of 6.91 nm. With rough inputs for silicon-germanium on silicon, it also shows how the core constant, cubic elasticity, a surface step, friction, heating and boron doping shift this value. The step and friction estimates put a cubic line energy or stress into the otherwise isotropic balance. A thick lattice-matched cap raises the threshold to 17.0 nm if the core constant stays 1 for both lines. That constant also has an elastic part that changes under a cap, and equal core energies would give about 15.4 nm.

## Verification by program

```python
"""Critical thickness of a strained layer (Matthews-Blakeslee balance).

Result under test: h = A*(ln(h/b) + 1),
    A = b*(1 - nu*cos(theta)^2) / (8*pi*f*(1 + nu)*cos(lambda)).
h: layer thickness, b: Burgers length, f: mismatch, nu: Poisson ratio,
theta: angle between Burgers vector and misfit line,
lambda: angle between Burgers vector and the in-plane normal to the line.
The layer has a free (001) surface; the misfit line runs along [110].
Lengths are in nm, stiffness in GPa, so GPa*nm = J/m^2 and
GPa*nm^2 = 1e-9 J/m. The isotropic shear modulus cancels and is set to 1.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq
from scipy.special import lambertw

f, nu, b = 0.0125, 0.28, 0.384

# Slip geometry from lattice vectors
line = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
across = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
burgers = b * np.array([1.0, 0.0, 1.0]) / np.sqrt(2)
plane = np.array([1.0, -1.0, -1.0]) / np.sqrt(3)
cos_theta = burgers @ line / b
cos_lambda = burgers @ across / b
b_normal = burgers[2]
assert abs(plane @ line) < 1e-12 and abs(plane @ burgers) < 1e-12
assert abs(np.degrees(np.arccos(cos_theta)) - 60) < 1e-9
assert abs(np.degrees(np.arccos(cos_lambda)) - 60) < 1e-9


def stiffness(c11, c12, c44):
    """Fourth-rank stiffness tensor of a cubic crystal, cube axes."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    return tensor


def layer_stress(tensor, mismatch):
    """Stress of the clamped layer with no normal stress on its surface."""
    in_plane = np.diag([mismatch, mismatch, 0.0])
    stress = np.einsum('ijkl,kl->ij', tensor, in_plane)
    strain_z = -stress[2, 2] / tensor[2, 2, 2, 2]
    return stress + tensor[:, :, 2, 2] * strain_z


def driving_work(stress):
    """Work per misfit length and layer thickness, Peach-Koehler force."""
    slip_height = np.sqrt(1 - plane[2]**2)
    return abs(burgers @ stress @ plane) / slip_height


def line_coefficient(tensor):
    """Coefficient of the logarithm in the line energy, angular integral."""
    up = np.array([0.0, 0.0, 1.0])
    total = np.zeros((3, 3))
    angles = np.arange(400) * np.pi / 400
    for w in angles:
        m = np.cos(w) * across + np.sin(w) * up
        n = -np.sin(w) * across + np.cos(w) * up
        mm = np.einsum('i,ijkl,l->jk', m, tensor, m)
        mn = np.einsum('i,ijkl,l->jk', m, tensor, n)
        nn = np.einsum('i,ijkl,l->jk', n, tensor, n)
        total += mm - mn @ np.linalg.solve(nn, mn.T)
    return burgers @ total @ burgers / len(angles) / (4 * np.pi)


def prefactor(mismatch):
    return (b * (1 - nu * cos_theta**2)
            / (8 * np.pi * mismatch * (1 + nu) * cos_lambda))


def thickness(a, core=1.0):
    """Larger root of h = a*(ln(h/b) + core)."""
    return brentq(lambda h: h - a * (np.log(h / b) + core),
                  a, 1000 * a, xtol=1e-13)


# Isotropic balance assembled from the tensor, against the closed formula
lame = 2 * nu / (1 - 2 * nu)
iso = stiffness(lame + 2, lame, 1.0)
stress_iso = layer_stress(iso, f)
assert np.isclose(stress_iso[0, 0], 2 * f * (1 + nu) / (1 - nu), rtol=1e-12)
work_iso = driving_work(stress_iso)
assert np.isclose(work_iso, stress_iso[0, 0] * b * cos_lambda, rtol=1e-12)
k_iso = line_coefficient(iso)
k_formula = b**2 * (1 - nu * cos_theta**2) / (4 * np.pi * (1 - nu))
assert np.isclose(k_iso, k_formula, rtol=1e-10)
A = prefactor(f)
h_c = float((-A * lambertw(-b / (np.e * A), -1)).real)
h_low = float((-A * lambertw(-b / (np.e * A), 0)).real)
h_direct = brentq(lambda h: work_iso * h - k_iso * (np.log(h / b) + 1),
                  1.0, 100.0, xtol=1e-13)
assert abs(h_direct - h_c) < 1e-8
assert abs(h_low - A * (np.log(h_low / b) + 1)) < 1e-10 and h_low < b
assert abs(h_c - 7) < 0.3


# Stress of a straight dislocation: x in plane, y depth, z along the line
b_x, b_y, b_s = b * cos_lambda, b_normal, b * cos_theta
D = 1 / (2 * np.pi * (1 - nu))


def bulk_stress(x, y):
    """Return xx, yy, xy, xz, yz stresses for shear modulus 1."""
    r2 = x**2 + y**2
    diff = x**2 - y**2
    xx = D * (-b_x * y * (3 * x**2 + y**2) + b_y * x * diff) / r2**2
    yy = D * (b_x * y * diff + b_y * x * (x**2 + 3 * y**2)) / r2**2
    xy = D * (b_x * x * diff + b_y * y * diff) / r2**2
    xz = -b_s * y / (2 * np.pi * r2)
    yz = b_s * x / (2 * np.pi * r2)
    return xx, yy, xy, xz, yz


def image_force(depth):
    """Depth force from surface loads that cancel the bulk tractions."""
    count = 4000
    u = (np.arange(count) + 0.5) * np.pi / count - np.pi / 2
    x = depth * np.tan(u)
    dx = depth / np.cos(u)**2 * np.pi / count
    _, yy, xy, _, yz = bulk_stress(x, -depth)
    r2 = x**2 + depth**2
    radial = -2 / np.pi * (-x * xy + depth * yy) / r2**2
    im_xx = np.sum(radial * x**2 * dx)
    im_xy = np.sum(radial * (-x * depth) * dx)
    im_xz = np.sum(yz * x / (np.pi * r2) * dx)
    return -(im_xx * b_x + im_xy * b_y + im_xz * b_s)


for depth in (3.0, h_c):
    assert np.isclose(image_force(depth), -k_iso / depth, rtol=1e-6)
# Two opposite lines in bulk attract with twice the coefficient
xx, yy, xy, xz, yz = bulk_stress(0.0, h_c)
pair_force = xx * b_x + xy * b_y + xz * b_s
assert np.isclose(pair_force, -2 * k_iso / h_c, rtol=1e-10)

# Existence limit: scan the sign of work minus energy
f_max = (1 - nu * cos_theta**2) / (8 * np.pi * (1 + nu) * cos_lambda)
scan = np.linspace(0.02, 5.0, 20001)
for factor, has_root in ((0.98, True), (1.02, False)):
    work = driving_work(layer_stress(iso, factor * f_max)) * scan
    excess = work - k_iso * (np.log(scan / b) + 1)
    assert bool(np.any(excess < 0)) == has_root

# Sensitivities by finite differences
slope_f = -1 / (1 - A / h_c)
slope_core = A / (1 - A / h_c)
s = 1e-4
num_f = (np.log(thickness(prefactor(f * np.exp(s))))
         - np.log(thickness(prefactor(f * np.exp(-s))))) / (2 * s)
num_core = (thickness(A, 1 + s) - thickness(A, 1 - s)) / (2 * s)
assert np.isclose(num_f, slope_f, rtol=1e-5)
assert np.isclose(num_core, slope_core, rtol=1e-5)


def drive_ratio(h):
    return work_iso * h / (k_iso * (np.log(h / b) + 1))


assert drive_ratio(0.95 * h_c) < 1 < drive_ratio(1.05 * h_c)

# Neglected effects, rough inputs for silicon-germanium on silicon
c11, c12, c44 = 166.0, 64.0, 80.0
cubic = stiffness(c11, c12, c44)
stress_cubic = layer_stress(cubic, f)
biaxial = c11 + c12 - 2 * c12**2 / c11
assert np.isclose(stress_cubic[0, 0], biaxial * f, rtol=1e-12)
k_cubic = line_coefficient(cubic)
A_cubic = k_cubic / driving_work(stress_cubic)
h_cubic = thickness(A_cubic)
shear = abs(burgers @ stress_cubic @ plane) / b
step_energy = 1.0
step_core = step_energy * b_normal / k_cubic
friction = 0.2
h_friction = thickness(prefactor(f * (1 - friction / shear)))
expansion, heating = 1e-6, 600.0
f_hot = f + expansion * heating
boron, contraction = 3e20, 5e-24
f_boron = f - boron * contraction
h_cap = thickness(2 * A)
energy_ev = k_cubic * (np.log(h_cubic / b) + 1) * 1e-18 / charge

print(f"mismatch f = {f:.4f}, Poisson ratio = {nu:.2f}")
print(f"Burgers length b = {b:.3f} nm")
print(f"cos theta = {cos_theta:.3f}, cos lambda = {cos_lambda:.3f}")
print(f"Burgers component normal to surface = {b_normal:.4f} nm")
print(f"prefactor A = {A:.4f} nm, A/b = {A / b:.3f}")
guess = 10.0
print(f"iteration 0: h = {guess:.4f} nm")
for i in range(1, 9):
    guess = A * (np.log(guess / b) + 1)
    print(f"iteration {i}: h = {guess:.4f} nm")
print(f"critical thickness h_c = {h_c:.4f} nm = {10 * h_c:.2f} angstrom")
print(f"ln(h_c/b) + 1 = {np.log(h_c / b) + 1:.4f}")
print(f"unphysical lower root = {h_low:.4f} nm")
print(f"largest mismatch with a root = {f_max:.4f}")
print(f"d ln h_c / d ln f = {slope_f:.3f}")
print(f"d h_c / d core constant = {slope_core:.3f} nm")
for h in (3.0, 5.0, 7.0, 10.0, 20.0):
    print(f"work / line energy at {h:.0f} nm = {drive_ratio(h):.3f}")
print("Neglected effects (rough inputs; step, friction partly cubic):")
for core in (0.0, 2.0):
    print(f"core constant {core:.0f}: h_c = {thickness(A, core):.2f} nm")
print(f"cubic C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"cubic layer stress magnitude = {stress_cubic[0, 0]:.2f} GPa")
print(f"cubic prefactor A = {A_cubic:.3f} nm")
print(f"cubic anisotropy: h_c = {h_cubic:.2f} nm")
print(f"cubic line energy at its h_c = {energy_ev:.1f} eV/nm")
print(f"surface energy for step = {step_energy:.1f} J/m^2")
print(f"step shift of core constant = {step_core:.3f}")
print(f"step created: h_c = {thickness(A, 1 + step_core):.2f} nm")
print(f"step removed: h_c = {thickness(A, 1 - step_core):.2f} nm")
print(f"resolved shear stress = {shear:.3f} GPa")
print(f"friction {friction:.1f} GPa: h_c = {h_friction:.2f} nm")
print(f"expansion difference = {expansion:.0e} 1/K")
print(f"heating to growth temperature = {heating:.0f} K")
print(f"hot mismatch {f_hot:.4f}: h_c = {thickness(prefactor(f_hot)):.2f} nm")
print(f"boron = {boron:.0e} cm^-3, contraction = {contraction:.0e} cm^3")
print(f"doped mismatch {f_boron:.4f}: "
      f"h_c = {thickness(prefactor(f_boron)):.2f} nm")
print(f"thick matched cap, two lines, same core constant: h_c = {h_cap:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
mismatch f = 0.0125, Poisson ratio = 0.28
Burgers length b = 0.384 nm
cos theta = 0.500, cos lambda = 0.500
Burgers component normal to surface = 0.2715 nm
prefactor A = 1.7762 nm, A/b = 4.625
iteration 0: h = 10.0000 nm
iteration 1: h = 7.5659 nm
iteration 2: h = 7.0705 nm
iteration 3: h = 6.9502 nm
iteration 4: h = 6.9198 nm
iteration 5: h = 6.9120 nm
iteration 6: h = 6.9099 nm
iteration 7: h = 6.9094 nm
iteration 8: h = 6.9093 nm
critical thickness h_c = 6.9093 nm = 69.09 angstrom
ln(h_c/b) + 1 = 3.8900
unphysical lower root = 0.1541 nm
largest mismatch with a root = 0.0578
d ln h_c / d ln f = -1.346
d h_c / d core constant = 2.391 nm
work / line energy at 3 nm = 0.553
work / line energy at 5 nm = 0.789
work / line energy at 7 nm = 1.010
work / line energy at 10 nm = 1.322
work / line energy at 20 nm = 2.273
Neglected effects (rough inputs; step, friction partly cubic):
core constant 0: h_c = 4.28 nm
core constant 2: h_c = 9.19 nm
cubic C11, C12, C44 = 166, 64, 80 GPa
cubic layer stress magnitude = 2.26 GPa
cubic prefactor A = 2.179 nm
cubic anisotropy: h_c = 9.07 nm
cubic line energy at its h_c = 24.5 eV/nm
surface energy for step = 1.0 J/m^2
step shift of core constant = 0.287
step created: h_c = 7.59 nm
step removed: h_c = 6.21 nm
resolved shear stress = 0.922 GPa
friction 0.2 GPa: h_c = 9.56 nm
expansion difference = 1e-06 1/K
heating to growth temperature = 600 K
hot mismatch 0.0131: h_c = 6.49 nm
boron = 3e+20 cm^-3, contraction = 5e-24 cm^3
doped mismatch 0.0110: h_c = 8.20 nm
thick matched cap, two lines, same core constant: h_c = 17.02 nm
done: every assertion held
```
